# Effective degeneracy of the phosphorus donor's 1s levels in silicon: a numerical check

```python
# Result under test: a one-electron phosphorus donor in silicon with 1s levels
# 45.6 (A1), 33.9 (T2), 32.6 (E) meV below the conduction edge has the effective
# degeneracy g(T) = sum_i g_i exp(-(B_1 - B_i)/kT), with g_i = 2, 6, 4.
# It tends to 2 at low T and is about 8.2 at 300 K (1s set only).
# B_i: binding energy; mu: Fermi level from the band edge; energies in meV.
# N: donor density; n: electron density; Nc: effective density of band states.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.special import eval_genlaguerre, lpmv, roots_laguerre

MEV = const.e * 1e-3
K_MEV = const.k / MEV
binding = np.array([45.6, 33.9, 32.6])
states = np.array([2, 6, 4])
excitation = binding[0] - binding
T_USE = 300.0
KT = K_MEV * T_USE
MT, ML, EPS = 0.19, 0.92, 11.7
M_DOS = (MT**2 * ML)**(1 / 3)
N_DONOR = 1e23          # m^-3
DEPTH = 500e-9          # m


def g_eff(temp):
    return float(np.sum(states * np.exp(-excitation / (K_MEV * temp))))


def band_states(temp):
    return 12 * (2 * np.pi * M_DOS * const.m_e * const.k * temp
                 / const.h**2)**1.5


def ionized_density(donors, temp, g, bind):
    kk = band_states(temp) / g * np.exp(-bind / (K_MEV * temp))
    return 2 * donors / (1 + np.sqrt(1 + 4 * donors / kk))


# Valley matrix: the three couplings are set by the three levels, and the
# multiplicities then follow from diagonalization.
b_perp = (-binding[0] + binding[2]) / 6
sum_da = -binding[2] + 2 * b_perp
diag = (sum_da - binding[1]) / 2
a_opp = (sum_da + binding[1]) / 2
valley = np.full((6, 6), b_perp)
for i in range(6):
    valley[i, i] = diag
    valley[i, i ^ 1] = a_opp
orbitals = np.linalg.eigvalsh(np.kron(valley, np.eye(2)))
assert np.allclose(orbitals, np.repeat(-binding, states), atol=1e-9)

# Partition sum over the diagonalized levels, and both temperature limits.
for temp in (20.0, 77.0, 300.0, 900.0):
    direct = np.exp(-(orbitals - orbitals[0]) / (K_MEV * temp)).sum()
    assert abs(direct - g_eff(temp)) < 1e-9
assert abs(g_eff(5.0) - 2) < 1e-6 and abs(g_eff(1e7) - 12) < 1e-3
assert abs(g_eff(T_USE) - 8.2) < 0.05
dg_numeric = (g_eff(300.5) - g_eff(299.5))
weights = states * np.exp(-excitation / KT)
mean_exc = float(np.sum(weights * excitation) / weights.sum())
dg_formula = g_eff(T_USE) * mean_exc / (KT * T_USE)
assert abs(dg_numeric / dg_formula - 1) < 1e-4

# All 4096 occupations of twelve spin-orbitals with a pair repulsion.
bits = (np.arange(4096)[:, None] >> np.arange(12)) & 1
count = bits.sum(axis=1)
one_body = bits @ orbitals
pairs = count * (count - 1) / 2


def charge_probabilities(mu, temp, repulsion):
    w = np.exp(-(one_body + repulsion * pairs - mu * count) / (K_MEV * temp))
    w /= w.sum()
    return w[count == 0].sum(), w[count == 1].sum(), w[count > 1].sum()


def electrons(mu, temp):
    eta = mu / (K_MEV * temp)
    integral = quad(lambda q: q * q / (np.exp(q * q - eta) + 1), 0, 10,
                    epsabs=0, epsrel=1e-11)[0]
    scale = 2 * M_DOS * const.m_e * const.k * temp / const.hbar**2
    return 12 / (2 * np.pi**2) * scale**1.5 * integral


FORBID = 2000.0


def solve_neutrality(donors, temp):
    def excess(mu):
        return (electrons(mu, temp) / donors
                - charge_probabilities(mu, temp, FORBID)[0])
    mu = brentq(excess, -600, 0, xtol=1e-11, rtol=1e-13)
    return mu, electrons(mu, temp)


mu_use, n_numeric = solve_neutrality(N_DONOR, T_USE)
g300 = g_eff(T_USE)
n_g = ionized_density(N_DONOR, T_USE, g300, binding[0])
n_2 = ionized_density(N_DONOR, T_USE, 2, binding[0])
# The closed law lacks band degeneracy, of relative order n/Nc.
assert abs(n_numeric / n_g - 1) < 1e-3
assert abs(n_numeric / n_2 - 1) > 0.05
one_electron = 1 / (1 + g300 * np.exp((binding[0] + mu_use) / KT))
p_forbid = charge_probabilities(mu_use, T_USE, FORBID)
assert abs(p_forbid[0] - one_electron) < 1e-9
p_free = charge_probabilities(mu_use, T_USE, 0.0)
assert abs(p_free[0] - one_electron) > 0.005
SECOND_BINDING = 2.0
p_real = charge_probabilities(mu_use, T_USE, binding[0] - SECOND_BINDING)
double_ratio = p_real[2] / p_real[1]

# Thermal slope from the numerical neutrality solution at low doping.
logs, inverse = [], []
for temp in (299.0, 301.0):
    mu, dens = solve_neutrality(1e21, temp)
    p0, p1, _ = charge_probabilities(mu, temp, FORBID)
    logs.append(np.log(dens * p0 / p1 / temp**1.5))
    inverse.append(1 / (K_MEV * temp))
slope_energy = -(logs[1] - logs[0]) / (inverse[1] - inverse[0])
assert abs(slope_energy - (binding[0] - mean_exc)) < 0.02


# Effective-mass donor: -d2/dx2 - d2/dy2 - gamma d2/dz2 - 2/r, in scaled units.
# Stretching z makes the kinetic term isotropic and puts gamma in the potential.
def donor_levels(gamma, m, parity, nrad=18, nang=8, kappa=0.9):
    t, wt = roots_laguerre(60)
    u, du = [], []
    for j in range(nrad):
        lag = eval_genlaguerre(j, 2, t)
        dlag = -eval_genlaguerre(j - 1, 3, t) if j else 0 * t
        norm = 1 / np.sqrt((j + 1) * (j + 2))
        u.append(norm * t * lag)
        du.append(norm * (lag + t * dlag - t * lag / 2))
    u, du, r = np.array(u), np.array(du), t / (2 * kappa)
    kin = (2 * kappa)**2 * (du * wt) @ du.T
    inv2, inv1 = (u * wt / r**2) @ u.T, (u * wt / r) @ u.T
    rad = (u * wt * r) @ u.T
    c, wc = np.polynomial.legendre.leggauss(160)
    ls = [l for l in range(m, 2 * nang + m + 2) if l % 2 == parity][:nang]
    y = np.array([lpmv(m, l, c) for l in ls])
    y /= np.sqrt((y**2 * wc).sum(axis=1))[:, None]
    s = np.sqrt(1 - (1 - gamma) * c**2)
    ham = (np.kron(np.eye(nang), kin)
           + np.kron(np.diag([l * (l + 1) for l in ls]), inv2)
           - 2 * np.kron((y * wc / s) @ y.T, inv1))
    val, vec = eigh(ham)
    radius = np.kron((y * wc * s) @ y.T, rad)
    return val, [float(vec[:, j] @ radius @ vec[:, j]) for j in range(2)]


assert np.allclose(donor_levels(1, 0, 0)[0][:2], [-1, -0.25], atol=1e-4)
assert abs(donor_levels(1, 0, 1)[0][0] + 0.25) < 1e-4
assert abs(donor_levels(1, 0, 0)[1][0] - 1.5) < 1e-3
gamma = MT / ML
even, _ = donor_levels(gamma, 0, 0)
odd0, rad0 = donor_levels(gamma, 0, 1)
odd1, _ = donor_levels(gamma, 1, 1)
for m, par, ref, idx in ((0, 0, even, 1), (0, 1, odd0, 0), (1, 1, odd1, 0)):
    small = donor_levels(gamma, m, par, nrad=14, nang=6)[0]
    assert abs(small[idx] - ref[idx]) < 1e-3


# Independent upper bound from an ellipsoidal exponential trial function.
def trial_energy(p):
    a, b = np.exp(p)
    ang = quad(lambda c: 1 / np.sqrt(a*a*(1 - c*c) + b*b*c*c), 0, 1)[0]
    return 2 / (3 * a * a) + gamma / (3 * b * b) - 2 * ang


bound = minimize(trial_energy, [-0.2, -0.7], method="Nelder-Mead").fun
assert even[0] < bound + 1e-6 and abs(even[0] / bound - 1) < 0.03

rydberg = const.value("Rydberg constant times hc in eV") * 1e3 * MT / EPS**2
bohr = const.value("Bohr radius") * EPS / MT
upper_b = -rydberg * np.array([odd0[0], even[1], odd1[0]])
upper_w = np.array([12, 12, 24]) * np.exp(-(binding[0] - upper_b) / KT)
g_more = g300 + upper_w.sum()
n_more = ionized_density(N_DONOR, T_USE, g_more, binding[0])
spacing = (3 / (4 * np.pi * N_DONOR))**(1 / 3)
debye = np.sqrt(EPS * const.epsilon_0 * const.k * T_USE / (const.e**2 * n_g))
shift = const.e**2 / (4 * np.pi * EPS * const.epsilon_0 * debye) / MEV
n_shift = ionized_density(N_DONOR, T_USE, g300, binding[0] - shift)
g_swap = 2 + 4 * np.exp(-excitation[1] / KT) + 6 * np.exp(-excitation[2] / KT)

print("Binding energies A1, T2, E (meV):", *binding)
print("States with spin A1, T2, E:", *states)
print("Excitations T2, E (meV):", *np.round(excitation[1:], 2))
print(f"Valley matrix d, a, b (meV): {diag:.3f} {a_opp:.3f} {b_perp:.3f}")
print(f"kT at 300 K (meV): {KT:.3f}")
print("Boltzmann factors T2, E:", *np.round(np.exp(-excitation[1:] / KT), 4))
print("Terms of g for A1, T2, E:", *np.round(weights, 3))
for temp in (20, 30, 77, 150, 300):
    print(f"g of 1s set at {temp} K: {g_eff(temp):.3f}")
print(f"g at 300 K with T2 and E exchanged: {g_swap:.3f}")
print(f"dg/dT at 300 K (1/K): {dg_formula:.5f}")
print(f"Mean excitation at 300 K (meV): {mean_exc:.2f}")
print(f"Thermal slope energy, numerical (meV): {slope_energy:.2f}")
print(f"Masses mt, ml, density-of-states (m_e): {MT} {ML} {M_DOS:.4f}")
print(f"Relative permittivity: {EPS}")
print(f"Nc at 300 K (cm^-3): {band_states(T_USE)*1e-6:.3e}")
print(f"Donor density (cm^-3): {N_DONOR*1e-6:.2e}")
print(f"Box depth (nm): {DEPTH*1e9:.0f}")
print(f"Donor sheet density (cm^-2): {N_DONOR*DEPTH*1e-4:.3e}")
for name, g, dens in (("g=2", 2, n_2), ("1s-set g", g300, n_g)):
    kk = band_states(T_USE) / g * np.exp(-binding[0] / KT)
    print(f"K with {name} (cm^-3): {kk*1e-6:.3e}")
    print(f"Ionized fraction with {name}: {dens/N_DONOR:.4f}")
    print(f"Electron sheet density, {name} (cm^-2): {dens*DEPTH*1e-4:.3e}")
print(f"Ionized fraction, numerical neutrality: {n_numeric/N_DONOR:.4f}")
print(f"Fermi level from band edge (meV): {mu_use:.1f}")
print(f"Band-degeneracy change of n (relative): {n_numeric/n_g-1:.1e}")
print(f"Empty fraction if repulsion is removed: {p_free[0]:.4f}")
print(f"Assumed second-electron binding (meV): {SECOND_BINDING}")
print(f"Doubly or more / singly occupied donors: {double_ratio:.4f}")
print(f"Effective Rydberg (meV), Bohr radius (nm): {rydberg:.2f} {bohr*1e9:.2f}")
print(f"Effective-mass 1s binding (meV): {-even[0]*rydberg:.2f}")
print("Binding 2p0, 2s, 2p+- (meV):", *np.round(upper_b, 2))
print("Added to g by 2p0, 2s, 2p+-:", *np.round(upper_w, 2))
print(f"g with these levels fully counted: {g_more:.2f}")
print(f"Ionized fraction with that g: {n_more/N_DONOR:.4f}")
print(f"Mean radius of 2p0 (nm): {rad0[0]*bohr*1e9:.1f}")
print(f"Radius of volume per donor (nm): {spacing*1e9:.1f}")
print(f"Debye length (nm): {debye*1e9:.1f}")
print(f"First-order screening shift (meV): {shift:.1f}")
print(f"Ionized fraction with shifted levels: {n_shift/N_DONOR:.4f}")
print("every check passed")
```

Running it gives:

```
Binding energies A1, T2, E (meV): 45.6 33.9 32.6
States with spin A1, T2, E: 2 6 4
Excitations T2, E (meV): 11.7 13.0
Valley matrix d, a, b (meV): -35.417 -1.517 -2.167
kT at 300 K (meV): 25.852
Boltzmann factors T2, E: 0.636 0.6048
Terms of g for A1, T2, E: 2.0 3.816 2.419
g of 1s set at 20 K: 2.009
g of 1s set at 30 K: 2.091
g of 1s set at 77 K: 3.593
g of 1s set at 150 K: 5.890
g of 1s set at 300 K: 8.235
g at 300 K with T2 and E exchanged: 8.173
dg/dT at 300 K (1/K): 0.00981
Mean excitation at 300 K (meV): 9.24
Thermal slope energy, numerical (meV): 36.36
Masses mt, ml, density-of-states (m_e): 0.19 0.92 0.3214
Relative permittivity: 11.7
Nc at 300 K (cm^-3): 2.744e+19
Donor density (cm^-3): 1.00e+17
Box depth (nm): 500
Donor sheet density (cm^-2): 5.000e+12
K with g=2 (cm^-3): 2.351e+18
Ionized fraction with g=2: 0.9607
Electron sheet density, g=2 (cm^-2): 4.804e+12
K with 1s-set g (cm^-3): 5.710e+17
Ionized fraction with 1s-set g: 0.8680
Electron sheet density, 1s-set g (cm^-2): 4.340e+12
Ionized fraction, numerical neutrality: 0.8679
Fermi level from band edge (meV): -148.8
Band-degeneracy change of n (relative): -1.3e-04
Empty fraction if repulsion is removed: 0.8597
Assumed second-electron binding (meV): 2.0
Doubly or more / singly occupied donors: 0.0129
Effective Rydberg (meV), Bohr radius (nm): 18.88 3.26
Effective-mass 1s binding (meV): 29.65
Binding 2p0, 2s, 2p+- (meV): 10.91 8.41 6.07
Added to g by 2p0, 2s, 2p+-: 3.14 2.85 5.2
g with these levels fully counted: 19.42
Ionized fraction with that g: 0.7609
Mean radius of 2p0 (nm): 7.2
Radius of volume per donor (nm): 13.4
Debye length (nm): 13.9
First-order screening shift (meV): 8.9
Ionized fraction with shifted levels: 0.8995
every check passed
```
